**Real-time second-harmonic response of a two-band chain**

The program propagates the filled band of a chain with alternating hoppings \(t_1,t_2\) and site energies \(\pm m\), using a Berry-phase field coupling and a damping term that describes relaxation to the ground state: the interband coherence decays at the rate \(\gamma\) and the conduction population at \(2\gamma\). It extracts the amplitudes \(p_n\) of \(e^{-in\omega t}\) in the polarization and compares \(\chi^{(2)}=p_2/(\varepsilon_0E_\omega^2)\), where \(E_\omega=iE_0/2\) for the field \(E_0\sin\omega t\), with an analytic \(k\) integral. Assertions cover the geometric factor against numerical eigenvectors, the coupling against a finite-difference gradient of the Berry phase, and the static dimer limit against diagonalization. They also require the real-time \(\chi^{(1)}\) and \(\chi^{(2)}\) to agree with their formulas within \(2\times10^{-3}\) at six photon energies. Further assertions test the vanishing response at \(m=0\), the placement of \(\gamma\), the transient decay, harmonic aliasing and the quadratic finite-field shift. In the output, the largest relative discrepancy in \(\chi^{(2)}\) is \(7.6\times10^{-6}\), and the largest modulus among the six energies is 1494 pm/V, at 1.0 eV.

## Check in Python

```python
"""Second-harmonic susceptibility of a two-band chain from real-time propagation.

Result under test (two spin channels, one filled band, relaxation to the ground
state with coherence decay rate gamma and population decay rate 2*gamma):
  chi2 = 2 e^3/(2 pi eps0 S) * integral dk  m (t1^2-t2^2) a^3/(4 D^3) * F
  F = 1/((w1-D)(w2-D)) + 1/((w1+D)(w2+D)) - 1/((w1-D)(w1+D))
  w1 = hbar*omega + i*hbar*gamma,  w2 = 2*hbar*omega + i*hbar*gamma
D(k): band separation; t1, t2: hoppings; +m, -m: site energies;
a: cell length; S: cross-section per chain; sites at x = 0 and x = a/2.
Convention: P(t) = sum_n p_n exp(-i n omega t), chi_n = p_n/(eps0 E_omega^n),
with E_omega = i E0/2 for the field E0 sin(omega t).
Internally: energies in eV, times in fs, q = k a, field times a in volts.
"""
import numpy as np
from scipy import constants as const

e = const.e
eps0 = const.epsilon_0
hbar = const.hbar / const.e * 1e15            # eV fs
a, S = 0.5e-9, 0.25e-18                       # m, m^2
t1, t2, m0, hgam = 1.2, 0.4, 0.6, 0.1         # eV
gamma = hgam / hbar                           # 1/fs
spin = 2


# ---------- analytic response ----------
def separation(q, m, hop2):
    return 2*np.sqrt(m*m + t1*t1 + hop2*hop2 + 2*t1*hop2*np.cos(q))


def chi2_formula(photon, m=m0, hop2=t2, width=hgam, width2=None):
    q = 2*np.pi*np.arange(4000)/4000
    D = separation(q, m, hop2)
    w1 = photon + 1j*width
    w2 = 2*photon + 1j*(width if width2 is None else width2)
    F = 1/((w1-D)*(w2-D)) + 1/((w1+D)*(w2+D)) - 1/((w1-D)*(w1+D))
    integral = 2*np.pi*np.mean(m*(t1**2-hop2**2)/(4*D**3)*F)
    return spin*e*a**2/(2*np.pi*eps0*S)*integral       # m/V


def chi1_formula(photon):
    q = 2*np.pi*np.arange(4000)/4000
    D = separation(q, m0, t2)
    eps = D/2
    dprime2 = (t1**2 + t2**2 - 2*t1*t2*np.cos(q))/4
    ddprime = -t1*t2*np.sin(q)
    metric = (dprime2/eps**2 - ddprime**2/eps**4)/4
    # d.d' is half the derivative of eps^2, i.e. -t1 t2 sin q
    w = photon + 1j*hgam
    integral = 2*np.pi*np.mean(metric*(1/(w-D) - 1/(w+D)))
    return -spin*e*a/(2*np.pi*eps0*S)*integral


# ---------- test: geometric factor from numerical eigenvectors ----------
def bloch(q, m=m0):
    f = t1*np.exp(0.5j*q) + t2*np.exp(-0.5j*q)
    return np.array([[m, f], [np.conj(f), -m]])


def bands_and_dipole(q):
    en, vec = np.linalg.eigh(bloch(q))
    v, c = vec[:, 0], vec[:, 1]
    slope = (bloch(q+1e-4) - bloch(q-1e-4))/2e-4
    return v, c, 1j*np.vdot(c, slope @ v)/(en[0]-en[1])


geo_err = 0.0
for q0 in (0.4, 1.3, 2.6):
    v_a, c_a, dip_a = bands_and_dipole(q0)

    def transported(step):
        v_b, c_b, dip_b = bands_and_dipole(q0+step)
        return np.conj(dip_a)*np.vdot(c_a, c_b)*dip_b*np.vdot(v_b, v_a)

    numeric = ((transported(1e-3) - transported(-1e-3))/2e-3).imag
    closed = m0*(t1**2-t2**2)/(4*separation(q0, m0, t2)**3)
    geo_err = max(geo_err, abs(numeric/closed - 1))
assert geo_err < 1e-4


# ---------- test: static limit against an isolated dimer ----------
def dimer_dipole(u):                          # u = e E a in eV; dipole in e a
    vec = np.linalg.eigh(np.array([[m0, t1], [t1, -m0 + u/2]]))[1][:, 0]
    return -0.5*abs(vec[1])**2


h = 0.01
dimer_direct = (dimer_dipole(h) - 2*dimer_dipole(0) + dimer_dipole(-h))/(2*h*h)
dimer_formula = (chi2_formula(0.0, hop2=0.0, width=0.0)
                 * eps0*S/(spin*e*a**2)).real
assert abs(dimer_direct/dimer_formula - 1) < 1e-3

# ---------- real-time runs, all propagated together ----------
photons_main = [0.5, 1.0, 1.2, 1.5, 1.7, 2.2]
photon = np.array(photons_main + [1.0]*4)     # eV
field = np.array([1e6]*6 + [1e7, 2e7, 4e7, 1e7])   # V/m
mass = np.array([m0]*9 + [0.0])               # last run: inversion symmetric
omega = photon/hbar
nk = 160
dq = 2*np.pi/nk
qgrid = dq*np.arange(nk)
site_sign = np.array([1.0, -1.0])[:, None, None]   # u(k+2pi/a) condition

hop = t1*np.exp(0.5j*qgrid) + t2*np.exp(-0.5j*qgrid)
ham = np.zeros((len(photon), nk, 2, 2), complex)
ham[..., 0, 0] = mass[:, None]
ham[..., 1, 1] = -mass[:, None]
ham[..., 0, 1] = hop
ham[..., 1, 0] = np.conj(hop)
vecs = np.linalg.eigh(ham)[1]
ground = np.moveaxis(vecs[..., 0], -1, 0).copy()
upper = vecs[..., 1]
proj_c = upper[..., :, None]*np.conj(upper[..., None, :])
gen = np.moveaxis(-1j*ham/hbar - gamma*proj_c, (2, 3), (0, 1)).copy()


def padded(v):
    return np.concatenate((v[..., -2:]*site_sign, v, v[..., :2]*site_sign), -1)


def covariant_derivative(v):
    """Fourth-order derivative in q built from neighbours and overlaps."""
    pad = padded(v)
    bra0, bra1 = np.conj(v[0]), np.conj(v[1])
    norm = (bra0*v[0] + bra1*v[1]).real
    out = np.zeros_like(v)
    for j, weight in ((1, 2/3), (-1, -2/3), (2, -1/12), (-2, 1/12)):
        near = pad[..., 2+j:2+j+nk]
        out += near*(weight/dq*norm/(bra0*near[0] + bra1*near[1]))
    return out


def links(v):
    ref = np.conj(ground[0])*v[0] + np.conj(ground[1])*v[1]
    aligned = v*np.conj(ref)                  # phase fixed to ground state
    pad = padded(aligned)
    bra = np.conj(aligned)
    return [bra[0]*pad[0, :, 2+j:2+j+nk] + bra[1]*pad[1, :, 2+j:2+j+nk]
            for j in (1, 2)]


ground_links = [np.conj(x) for x in links(ground)]


def berry_change(v):
    one, two = [np.angle(x*y).sum(-1) for x, y in zip(links(v), ground_links)]
    return -(4/3*one - two/6)


# ---------- test: coupling is the gradient of the Berry phase ----------
rng = np.random.default_rng(1)


def noise():
    return rng.normal(size=ground.shape) + 1j*rng.normal(size=ground.shape)


trial = ground + 0.03*noise()
trial /= np.sqrt((abs(trial)**2).sum(0))
change = noise()
h = 1e-5
grad_num = (berry_change(trial+h*change) - berry_change(trial-h*change))/(2*h*dq)
grad_op = 2*(np.conj(change)*1j*covariant_derivative(trial)).sum((0, 2)).real
grad_err = np.max(abs(grad_num-grad_op))/np.max(abs(grad_op))
assert grad_err < 1e-5


# ---------- propagation (fourth-order Runge-Kutta) ----------
def rate(v, t):
    drive = (field*a*np.sin(omega*t)/hbar)[:, None]
    out = drive*covariant_derivative(v)
    out[0] += gen[0, 0]*v[0] + gen[0, 1]*v[1]
    out[1] += gen[1, 0]*v[0] + gen[1, 1]*v[1]
    return out


dt = 0.04
wait = 24/gamma
nsteps = int((wait + 2*np.pi/omega.min())/dt) + 3
pol = np.zeros((nsteps+1, len(photon)))       # C/m^2
state = ground.copy()
for n in range(nsteps):
    t = n*dt
    s1 = rate(state, t)
    s2 = rate(state + dt/2*s1, t + dt/2)
    s3 = rate(state + dt/2*s2, t + dt/2)
    s4 = rate(state + dt*s3, t + dt)
    state = state + dt/6*(s1 + 2*s2 + 2*s3 + s4)
    pol[n+1] = -spin*e/(2*np.pi*S)*berry_change(state)


def harmonic(run, n, order=4, start=wait):
    """Coefficient p_n from 2*order+1 samples over one period."""
    count = 2*order + 1
    times = start + 2*np.pi/omega[run]*np.arange(count)/count
    idx = np.rint(times/dt).astype(int)
    orders = np.arange(-order, order+1)
    matrix = np.exp(-1j*omega[run]*np.outer(idx*dt, orders))
    return np.linalg.solve(matrix, pol[idx, run].astype(complex))[order+n]


def chi(run, n, **kw):
    return harmonic(run, n, **kw)/(eps0*(0.5j*field[run])**n)


# ---------- output and tests ----------
pm = 1e12
print(f"cell length a = {a*1e9:.2f} nm, cross-section S = {S*1e18:.2f} nm^2")
print(f"t1 = {t1} eV, t2 = {t2} eV, m = {m0} eV, hbar*gamma = {hgam} eV")
print(f"smallest band separation = {separation(np.pi, m0, t2):.4f} eV")
print(f"largest band separation  = {separation(0.0, m0, t2):.4f} eV")
print(f"coherence decay time 1/gamma = {1/gamma:.3f} fs, waiting time = {wait:.1f} fs")
print(f"k points = {nk}, time step = {dt} fs, steps = {nsteps}")
print(f"geometric factor, largest relative error = {geo_err:.1e}")
print(f"Berry-phase gradient, relative error = {grad_err:.1e}")
print(f"dimer static coefficient, diagonalized = {dimer_direct:.6f} e a/eV^2")
print(f"dimer static coefficient, formula      = {dimer_formula:.6f} e a/eV^2")
print(f"field amplitude of the main runs = {field[0]:.1e} V/m")
print("chi1 (dimensionless): photon eV | real-time | formula | rel. error")
worst1 = worst2 = 0.0
for r, ph in enumerate(photons_main):
    x, y = chi(r, 1), chi1_formula(ph)
    err = abs(x-y)/abs(y)
    worst1 = max(worst1, err)
    print(f"  {ph:.1f} | {x:.4f} | {y:.4f} | {err:.1e}")
print("chi2 (pm/V): photon eV | real-time | formula | modulus | rel. error")
for r, ph in enumerate(photons_main):
    x, y = chi(r, 2)*pm, chi2_formula(ph)*pm
    err = abs(x-y)/abs(y)
    worst2 = max(worst2, err)
    print(f"  {ph:.1f} | {x:.2f} | {y:.2f} | {abs(y):.2f} | {err:.1e}")
static = chi2_formula(0.0, width=0.0).real
print(f"static undamped chi2 (formula) = {static*pm:.2f} pm/V")
print(f"|p_1| at 1.0 eV, main field = {abs(harmonic(1, 1)):.4e} C/m^2")
print(f"|p_2| at 1.0 eV, main field = {abs(harmonic(1, 2)):.4e} C/m^2")

double = chi2_formula(1.0, width2=2*hgam)
double_diff = abs(double-chi(1, 2))/abs(chi(1, 2))
print(f"1.0 eV, formula with 2*gamma in w2: |chi2| = {abs(double)*pm:.2f} pm/V")
print(f"  its relative distance from the real-time value = {double_diff:.3f}")
sym = abs(chi(9, 2))/abs(chi(6, 2))
print(f"m = 0 run: |chi2| relative to the m = {m0} eV run = {sym:.1e}")

final = chi(6, 2)
print("error of chi2 from early sampling (1.0 eV, 1e7 V/m):")
early = {}
for g in (6, 11, 16):
    early[g] = abs(chi(6, 2, start=g/gamma)-final)/abs(final)
    print(f"  start at {g}/gamma: relative error = {early[g]:.2e}")
log_drop = np.log(early[6]/early[16])
print(f"  ln of error ratio between 6/gamma and 16/gamma = {log_drop:.2f}")

best = chi(8, 2, order=6)
alias = {M: abs(chi(8, 2, order=M)-best)/abs(best) for M in (2, 4)}
print("truncation error of chi2 (1.0 eV, 4e7 V/m), relative to M = 6:")
print(f"  M = 2: {alias[2]:.2e},  M = 4: {alias[4]:.2e}")
p3_ratio = abs(harmonic(8, 3, order=6)/harmonic(8, 2, order=6))
print(f"  |p_3/p_2| in the same run = {p3_ratio:.2e}")

dev2 = abs(chi(7, 2)-final)/abs(final)
dev4 = abs(chi(8, 2)-final)/abs(final)
print("change of apparent chi2 relative to the 1e7 V/m run (1.0 eV):")
print(f"  2e7 V/m: {dev2:.2e},  4e7 V/m: {dev4:.2e}")
print(f"  ratio = {dev4/dev2:.3f} (a quadratic law gives {(16-1)/(4-1):.0f})")

assert worst1 < 2e-3
assert worst2 < 2e-3
assert double_diff > 0.05
assert sym < 1e-4
assert 7 < log_drop < 14
assert alias[2] > 10*alias[4]
assert abs(alias[2]/p3_ratio - 1) < 0.2
assert 4 < dev4/dev2 < 6
print("all tests passed")
```

Running it gives:

```
cell length a = 0.50 nm, cross-section S = 0.25 nm^2
t1 = 1.2 eV, t2 = 0.4 eV, m = 0.6 eV, hbar*gamma = 0.1 eV
smallest band separation = 2.0000 eV
largest band separation  = 3.4176 eV
coherence decay time 1/gamma = 6.582 fs, waiting time = 158.0 fs
k points = 160, time step = 0.04 fs, steps = 4159
geometric factor, largest relative error = 2.6e-07
Berry-phase gradient, relative error = 2.6e-09
dimer static coefficient, diagonalized = 0.004658 e a/eV^2
dimer static coefficient, formula      = 0.004658 e a/eV^2
field amplitude of the main runs = 1.0e+06 V/m
chi1 (dimensionless): photon eV | real-time | formula | rel. error
  0.5 | 3.8606+0.0817j | 3.8606+0.0817j | 2.0e-08
  1.0 | 4.5883+0.2371j | 4.5883+0.2371j | 2.0e-07
  1.2 | 5.1696+0.3692j | 5.1696+0.3692j | 2.4e-07
  1.5 | 6.7888+0.8495j | 6.7888+0.8495j | 1.5e-07
  1.7 | 9.0971+1.9229j | 9.0971+1.9229j | 9.9e-08
  2.2 | -2.9890+13.3175j | -2.9890+13.3175j | 1.3e-06
chi2 (pm/V): photon eV | real-time | formula | modulus | rel. error
  0.5 | 285.33+22.45j | 285.33+22.45j | 286.21 | 4.0e-08
  1.0 | 732.32+1302.37j | 732.31+1302.38j | 1494.14 | 1.1e-06
  1.2 | -427.17+604.55j | -427.17+604.55j | 740.24 | 1.4e-06
  1.5 | -376.93+254.02j | -376.93+254.02j | 454.53 | 8.3e-07
  1.7 | -529.75+206.62j | -529.75+206.63j | 568.62 | 7.6e-06
  2.2 | -61.42-245.31j | -61.42-245.31j | 252.88 | 4.4e-06
static undamped chi2 (formula) = 219.19 pm/V
|p_1| at 1.0 eV, main field = 2.0340e-05 C/m^2
|p_2| at 1.0 eV, main field = 3.3074e-09 C/m^2
1.0 eV, formula with 2*gamma in w2: |chi2| = 953.46 pm/V
  its relative distance from the real-time value = 0.362
m = 0 run: |chi2| relative to the m = 0.6 eV run = 3.0e-09
error of chi2 from early sampling (1.0 eV, 1e7 V/m):
  start at 6/gamma: relative error = 1.03e-01
  start at 11/gamma: relative error = 5.04e-04
  start at 16/gamma: relative error = 2.75e-06
  ln of error ratio between 6/gamma and 16/gamma = 10.53
truncation error of chi2 (1.0 eV, 4e7 V/m), relative to M = 6:
  M = 2: 1.01e-02,  M = 4: 2.73e-09
  |p_3/p_2| in the same run = 1.04e-02
change of apparent chi2 relative to the 1e7 V/m run (1.0 eV):
  2e7 V/m: 1.64e-04,  4e7 V/m: 8.21e-04
  ratio = 5.000 (a quadratic law gives 5)
all tests passed
```
